The P86 gradient correction to correlation: damping, scaling and tails, part 3

P86 correlation is applied to helium. SI units: density n, electron number N, σ = |∇n|², Coulomb strength K, Bohr radius a₀, E_h = K/a₀, r_s = (3/(4πn))^(1/3)/a₀. E_c is the Perdew-Zunger local energy E_LDA (ε_LDA per electron) plus ΔE = ∫ f d³r.

Φ = b (C∞/C(n)) a₀^(1/2) |∇n| / n^(7/6), b = 0.19195 (undamped: 0), C∞ = 0.004235

C = C₀ + P(r_s)/Q(r_s),
P = 0.002568 + α r_s + β r_s²,
Q = 1 + γ r_s + δ r_s² + 10⁴ β r_s³,   (5)

(C₀, α, β, γ, δ) = (0.001667, 0.023266, 7.389×10⁻⁶, 8.723, 0.472)

H = f/n,   L = d ln C/d ln n = −r_s C′(r_s)/(3C),   C′ = (P′ − P Q′/Q)/Q.   (6)

H = E_h C³/(b C∞)² · Φ² e^(−Φ).   (14)

0 ≤ H ≤ H_max(r_s) = 4e⁻² E_h C³/(b C∞)².   (15)

ε_LDA + H can be positive for 0.98 < r_s < 9.22.

f_σ = K C n^(−4/3) e^(−Φ) [1 − σ ∂Φ/∂σ] = K C n^(−4/3) e^(−Φ)(1 − Φ/2).   (26)

f_n = (f/n) [(1 + Φ)L + 7Φ/6 − 4/3].   (27)

For n = n₀ e^(−2κr), with potential v and I = ∫ σ n^(−4/3) d³x:

I = 4π · 4κ² n₀^(2/3) · 2 · 27/(64κ³) = 13.5π n₀^(2/3)/κ.   (20)

Φ′ = 2κ Φ (L + 1/6).   (30)

v = H { (Φ² + 2Φ − 4)/6 + L(Φ² − Φ − 1) + (2 − Φ)/(κr) }.   (31)

Undamped tail:

H = 4Kκ² C₀ n^(−1/3) ∝ e^(2κr/3),   v = H [−2/3 + 2/(κr)].   (32)

For n_λ(r) = λ³ n(λr), exponent Φ_λ, x = λr, A = 0.0311:

ΔE[n_λ] = λ K ∫ C(λ³n) e^(−Φ_λ) σ n^(−4/3) d³x.   (17)

ΔE[n_λ] = E_h ∫ n(x) [C(λ³n)³/(b C∞)²] Φ_λ² e^(−Φ_λ) d³x.   (18)

y₀ = 2bκ (λa₀)^(1/2) n₀^(−1/6).   (22)

Large λ:

ΔE[n_λ] ≈ E_h (C∞/b²) 216 N (e^(−y₀)/y₀) [1 − 18/y₀ + 251/y₀² − 3325/y₀³ + …].   (23)

dE_c[n_λ]/d ln λ → −N A E_h ≈ −N E_h (1 − ln 2)/π².   (25)

Listed too: exchange coefficient C_x, spin factor d, screening wavevector ks, tail n ∝ r^(−p).

**9. Worked example: helium**

*Density.* Both electrons occupy one orbital ∝ e^(−κr). The energy expectation value is E_h[(κa₀)² − 2Zκa₀ + (5/8)κa₀], from the kinetic, nuclear and interelectronic terms, and its minimum for Z = 2 is at κa₀ = Z − 5/16 = 27/16 = 1.6875. Thus κ = 31.8891 nm⁻¹, n₀ = Nκ³/π = 2.06447×10³¹ m⁻³ and r_s(0) = 0.4273. In units of a₀⁻³, n₀ = 2 × 1.6875³/π = 3.0592, and (22) at λ = 1 gives

y₀ = 2 × 0.19195 × 1.6875 / 3.0592^(1/6) = 0.64783/1.2049 = 0.5377,

in agreement with the value 53.768 printed for λ = 10⁴ divided by 100.

*One point in full, r = 100 pm.* Here κr = 3.18891, e^(2κr/3) = 8.381 and e^(κr/3) = 2.8950, so r_s = 0.4273 × 8.381 = 3.581. From (5), with r_s² = 12.824 and r_s³ = 45.92,

P = 0.002568 + 0.083316 + 0.000095 = 0.085979,
Q = 1 + 31.237 + 6.053 + 3.393 = 41.683,
C = 0.001667 + 0.0020627 = 0.0037297,

printed as 0.003730. Then Φ = y₀ e^(κr/3) C∞/C = 0.53768 × 2.8950 × 1.13548 = 1.7675, printed as 1.768. The undamped energy per electron is 4Kκ²C n^(−1/3) = E_h · 4(κa₀)² · C · (4π/3)^(1/3) r_s:

H(b = 0) = 4.359745 × 11.3906 × 0.0037297 × 1.61199 × 3.581 aJ = 1.069 aJ.

The damping factor is e^(−1.7675) = 0.17076, so H = 0.1826 aJ. For the potential, P′ = 0.023266 + 0.000053 = 0.023319 and Q′ = 8.723 + 3.380 + 2.843 = 14.946, so C′ = (0.023319 − 0.0020627 × 14.946)/41.683 = −1.802×10⁻⁴ and L = 3.581 × 1.802×10⁻⁴/(3 × 0.0037297) = 0.0577. The three terms in the braces of (31) are (3.1241 + 3.5350 − 4)/6 = 0.4432, 0.0577 × 0.3566 = 0.0206 and 0.2325/3.18891 = 0.0729. Their sum is 0.5367, and v = 0.1826 × 0.5367 = 0.0980 aJ, printed as 0.09798 aJ. With Φ = 0 the braces are −0.6667 − 0.0577 + 0.6272 = −0.0972, so v(b = 0) = −0.1039 aJ.

*Radial profile.* The energies per electron, in aJ, are:

r/pm, Φ, H, H(b = 0), ε_LDA
25, 0.7031, 0.1217, 0.2459, −0.2913
50, 0.9346, 0.1612, 0.4105, −0.2401
100, 1.768, 0.1826, 1.069, −0.1482
200, 9.886, 2.36×10⁻⁴, 4.638, −0.03698
300, 33.04, 1.5×10⁻¹³, 33.67, −0.006108
400, 95.94, 6.1×10⁻⁴⁰, 281.3, −0.0008248

Between 100 and 200 pm Φ grows by 9.886/1.768 = 5.59, nearly twice the factor 2.895 of the pure exponential, because C falls from 0.003730 to 0.001930 over that range; this is the term 2κL in (30). Between 300 and 400 pm the factor is 95.94/33.04 = 2.90, close to the asymptotic value. At r = 15 a₀ the finite-difference slope d ln Φ/dr is 10.6297 nm⁻¹, equal to κ/3 (tested to 10⁻⁴ relative). The undamped H grows by 281.3/33.67 = 8.35 between 300 and 400 pm, which is 8.381 times the ratio 0.001667/0.001672 of the coefficients. The damped H is 0.6 % of |ε_LDA| at 200 pm and negligible beyond.

Φ rises steadily with r, but the damped H is not monotonic. Before H collapses, Φ passes through the neighbourhood of 2 at a density inside the interval 0.98 < r_s < 9.22 of section 5, and at 100 pm the total is 0.1826 − 0.1482 = +0.0344 aJ. The largest total energy per electron within 8 a₀ of the nucleus is 0.03467 aJ near r = 102 pm, where the grid spacing is about 0.5 pm (its positive sign is tested).

The potential, in aJ, is:

r/pm, v, v(b = 0)
25, 0.1542, 0.4509
50, 0.07116, 0.2346
100, 0.09798, −0.1039
200, 0.005702, −1.984
300, 2.9×10⁻¹¹, −15.48
400, 9.5×10⁻³⁷, −143.5

The damped potential falls from the 1/r term near the nucleus, where Φ(0) = 0.5342 < 2 makes that term positive, passes through a minimum between 50 and 100 pm, the interval in which the polynomial Φ² + 2Φ − 4 in (31) changes from negative to positive, rises to a maximum between 100 and 200 pm, and then collapses. At 400 pm, κr = 12.756, and (32) gives v/H = −0.6667 + 0.1568 = −0.510 for b = 0, matching −143.5/281.3. In the damped case the first and third terms of (31) give (9204 + 192 − 4)/6 − 93.94/12.756 = 1558, matching 9.489×10⁻³⁷/6.09×10⁻⁴⁰. The potential decays later than the energy per electron by this factor of about Φ²/6.

*Energies.* For this density E_LDA = −0.49646 aJ and the undamped gradient term is 0.89942 aJ, so the gradient expansion gives a positive correlation energy, −0.49646 + 0.89942 = +0.40296 aJ. With damping,

ΔE = 0.29382 aJ = 1.8339 eV,
E_c(P86) = −0.49646 + 0.29382 = −0.20264 aJ = −1.2648 eV.

The damping removes two thirds of the gradient term, leaving 0.29382/0.89942 = 0.327 of it.

On the restricted Hartree-Fock density in the cc-pVQZ basis (E_HF = −12.47547 aJ), the values are E_LDA = −0.48944 aJ and an undamped term of 0.87547 aJ, with sum +0.38603 aJ, and

ΔE = 0.29808 aJ = 1.8604 eV,
E_c(P86) = −0.48944 + 0.29808 = −0.19137 aJ = −1.1944 eV.

These values belong to the cc-pVQZ basis and are not converged to the last digits. Near the Hartree-Fock basis limit E_HF is lower by about 7×10⁻⁴ aJ and the undamped term by about 6×10⁻⁴ aJ, E_LDA and ΔE each rise by about 2×10⁻⁵ aJ, and E_c(P86) is −0.1913 aJ. The radial SI quadrature of ΔE agrees with the three-dimensional grid integral of pyscf to 2×10⁻⁵ relative, and the opposite signs of the damped and undamped totals hold (both tested). The correlation energy of helium is roughly −1.1 eV, a recalled size given for orientation only. The local approximation is 0.48944/0.19137 = 2.6 times the P86 value. E_c is a difference of two larger terms, and in this example their changes add, so E_c changes relatively more than either: from the exponential to the Hartree-Fock density |E_LDA| falls by 1.4 % and ΔE rises by 1.45 %, while |E_c| falls by 5.6 %, each relative to the exponential-density value.

*Scaling.* Scaling the exponential density replaces κ by λκ. The damping exponent at the nucleus and the gradient terms, in aJ, are:

λ, Φ(0), ΔE, ΔE(b = 0)
0.01, 0.1257, 0.0028764, 0.0038963
1, 0.5342, 0.29382, 0.89942
10, 1.69, 0.46384, 9.8242
100, 5.372, 0.025429, 98.135
10⁴, 53.77, 1.3185×10⁻²³, 9779.7
10⁵, 170, 1.6481×10⁻⁷⁴, 97791

From λ = 0.01 to 1, Φ(0) grows by 0.5342/0.1257 = 4.25 instead of λ^(1/2) = 10, since C changes strongly over this density range. From 1 to 100 it grows by 10.06, slightly more than 10, because at r_s = 0.4273 C lies a little above C∞ and decreases toward it at the highest densities.

Formula (20) gives K I = E_h × 13.5π × 3.0592^(2/3)/1.6875 = 4.359745 × 52.964 aJ = 230.91 aJ. Dividing the last column by λ K I gives the weighted mean of C: 0.001687 at λ = 0.01, near C₀; 0.003895 at λ = 1; 0.004255 at λ = 10, above C∞ because the density then samples the maximum of C; and at λ = 10⁵ a ratio 1.00001 to C∞ (tested to 10⁻⁴). In the opposite limit, λ = 10⁻⁸, the damped ΔE is 0.99968 of λKC₀I (tested to 10⁻³). The deficit is the mean of Φ in the weight r² e^(−4κr/3): Φ = 10⁻⁴ × 0.53768 × 2.5405 × e^(κr/3), the mean of e^(κr/3) is (4/3)³ = 2.370 from the 2/q³ rule with q = κ against q = 4κ/3, and the product is 3.2×10⁻⁴.

The damped ΔE is not monotonic in λ. Among the tabulated values it is largest at λ = 10, where Φ(0) = 1.69 and the electrons near the nucleus lie close to the maximum of Φ²e^(−Φ) in (18). The value per electron, 0.46384/2 = 0.232 aJ, respects the bound (15), which at r_s = 0 is 0.27127 aJ. At larger λ, (23) takes over. The ratio of the computed ΔE to the leading form is 0.9023 at λ = 10⁵, where y₀ = 170.030. The series gives 0.8941 + 251/170.03² − 3325/170.03³ = 0.8941 + 0.0087 − 0.0007 = 0.9021; most of the remaining difference is the term 0.025/y₀ ≈ 1.5×10⁻⁴ from the variation of C noted after (23). At λ = 10⁴, y₀ = 53.768, the ratio is 0.7353 and the series gives 0.6652 + 0.0868 − 0.0214 = 0.7306, with alternating terms that have not yet settled. The test requires agreement with 1 − 18/y₀ within 300/y₀².

The total correlation energies, in aJ, are:

λ, E_LDA, E_c(P86), E_c(PBE)
0.01, −0.026807, −0.023931, −0.020386
1, −0.49646, −0.20264, −0.19552
10, −1.021, −0.55718, −0.21192
100, −1.6292, −1.6037, −0.20981
10⁴, −2.8756, −2.8756, −0.20883
10⁵, −3.4999, −3.4999, −0.20881

P86 and PBE differ by 3.6 % of the PBE value at λ = 1, but at λ = 10 P86 is already 2.6 times PBE, and at λ = 100 it is within 1.6 % of E_LDA. Between λ = 10⁴ and 10⁵ the slope dE_c/d ln λ is −0.27116 aJ for P86, against −0.27109 aJ from (25) with the exact coefficient (tested to 10⁻³ relative). The small excess reflects the rounded coefficient, since N A E_h = 2 × 0.0311 × 4.359745 aJ = 0.27118 aJ. The PBE slope over the same interval is 9.4×10⁻⁶ aJ (tested to be below 1 % of the P86 slope), and the PBE energy settles near −0.209 aJ after passing through slightly more negative values around λ = 10. In this single-exponential description a two-electron ion of nuclear charge Z has λ = (Z − 5/16)/(27/16), so the growth of |E_c(P86)| with λ is the behaviour of the functional along the helium isoelectronic series, where the exact value stays finite.

**10. Evaluation in a code**

The safe order of evaluation is r_s, then C and L from (5) and (6), then Φ, then H from (14), and finally f = nH, f_n = H × [the bracket of (27)] and f_σ from (26). Form (14) avoids the quotient σ/n^(7/3), and it is bounded by (15), which serves as a check on any output. When Φ is large, e^(−Φ) underflows to zero, which is the correct limit for f, f_n and f_σ provided that the factor n^(−4/3) in (26) has not overflowed first; combining it with the exponential as exp(−Φ − (4/3) ln n) prevents a product of zero and infinity. In double precision a density threshold is still needed at extreme densities: n^(7/6) underflows near n = 10⁻²⁷⁷ a₀⁻³, which makes Φ infinite and H undefined, and when Φ is built from σ, an exponential tail lets σ underflow near n = 10⁻¹⁶² a₀⁻³, which sets Φ to zero and leaves f_σ undamped.

A density threshold, below which the functional is set to zero, is harmless for the helium density at λ = 1, where Φ is already 95.94 at 400 pm. It is less so for diffuse densities, because Φ carries the factor λ^(1/2) and the maximum of H moves to lower density. On the radial grid for λ = 0.01, the largest density at which libxc returned zero for P86 was 9.2×10⁻¹⁶ a₀⁻³, and the full integral (17) then exceeded the libxc result by 1.6×10⁻⁸ of |E_LDA|. This is negligible for energies, but it limits the tolerance of a comparison between implementations, which should be made pointwise or over a region well above the threshold.

Calculated quantities

```
K = 2.307078e-28 J m; a0 = 52.9177 pm; Eh = 4.359745 aJ
b = 0.19195; d(0.5) = 1.06783; d(1) = 1.25992
C_x(7/81) = -0.0016672; C_x(10/81) = -0.0023817
Cinf = 0.004235; C from PBE = 0.0042349; Cinf/C0 = 2.5405
16 (3/pi)^(1/3) Cinf = 0.06673
C maximum = 0.004280 at rs = 0.186
C(rs=1,2,5,10,100) = 0.004183 0.004015 0.003481 0.002794 0.001697
(9 pi)^(1/6) = 1.74542; ks(rs=2) = 20.8879 1/nm
rs = 0.5: max H = 0.27507 aJ; eps_LDA = -0.33156 aJ
rs = 3: max H = 0.20142 aJ; eps_LDA = -0.16224 aJ
rs = 10: max H = 0.07792 aJ; eps_LDA = -0.08095 aJ
rs = 100: max H = 0.01746 aJ; eps_LDA = -0.01383 aJ
max H at rs=0: 0.27127 aJ; max H = |eps_LDA| at rs = 0.98 9.22 72.07
He: kap = 31.8891 1/nm; n0 = 2.06447e+31 1/m^3; rs(0) = 0.4273
r/pm  rs  C  Phi | H, H(b=0), eps_LDA, v, v(b=0) in aJ
25 0.7271 0.004224 0.7031 | 0.1217 0.2459 -0.2913 0.1542 0.4509
50 1.237 0.004146 0.9346 | 0.1612 0.4105 -0.2401 0.07116 0.2346
100 3.581 0.003730 1.768 | 0.1826 1.069 -0.1482 0.09798 -0.1039
200 30.01 0.001930 9.886 | 0.000236 4.638 -0.03698 0.005702 -1.984
300 251.5 0.001672 33.04 | 1.511e-13 33.67 -0.006108 2.887e-11 -15.48
400 2108 0.001667 95.94 | 6.09e-40 281.3 -0.0008248 9.489e-37 -143.5
largest total eps_c = 0.03467 aJ at r = 102.1 pm
tail dlnPhi/dr = 10.6297 1/nm; kap/3 = 10.6297 1/nm
power tail p = 4: dlnPhi/dlnr = -0.3333
power tail p = 8: dlnPhi/dlnr = 0.3333
lam Phi(0) | dE, dE(b=0), E_LDA, E_P86, E_PBE in aJ
0.01 0.1257 | 0.0028764 0.0038963 -0.026807 -0.023931 -0.020386
1 0.5342 | 0.29382 0.89942 -0.49646 -0.20264 -0.19552
10 1.69 | 0.46384 9.8242 -1.021 -0.55718 -0.21192
100 5.372 | 0.025429 98.135 -1.6292 -1.6037 -0.20981
10000 53.77 | 1.3185e-23 9779.7 -2.8756 -2.8756 -0.20883
100000 170 | 1.6481e-74 97791 -3.4999 -3.4999 -0.20881
libxc P86 zero below n a0^3 = 9.2e-16; tail lost at lam = 0.01: 1.6e-08 of |E_LDA|
K*int sigma/n^(4/3) = 230.9096 aJ
dE/(lam K C0 I) at 1e-8 = 0.99968; dE(b=0)/(lam K Cinf I) at 1e5 = 1.00001
lam = 10000: y0 = 53.768; ratio to leading form = 0.7353; 1-18/y0 = 0.6652
lam = 100000: y0 = 170.030; ratio to leading form = 0.9023; 1-18/y0 = 0.8941
Gaussian (alpha = 1/a0^2, N = 2), lam = 1e6: ratio to lam^(-3/2) form = 0.99974
dEc/dln(lam): P86 -0.27116, formula -0.27109, PBE 9.4e-06 aJ
He exponential: dE = 0.29382 aJ = 1.8339 eV
He exponential: E_P86 = -0.20264 aJ = -1.2648 eV
He RHF/cc-pVQZ: E_HF = -12.47547 aJ; E_LDA = -0.48944 aJ
He RHF: dE(b=0) = 0.87547 aJ; E_LDA + dE(b=0) = 0.38603 aJ
He RHF: dE = 0.29808 aJ = 1.8604 eV
He RHF: E_P86 = -0.19137 aJ = -1.1944 eV
```
